**Symmetry of spin-to-charge conversion, tested by group constraints and a scattering model**

The program tests that the law $J_i=T_{ijk}S_{jk}$ in an isotropic medium has $T_{ijk}=\theta\epsilon_{ijk}$, so that $\mathbf J=\theta S\,\mathbf n\times\mathbf s$. Here $\mathbf J$ is the charge current density, $S_{jk}$ the spin current in charge units, $\mathbf n$ its flow direction, $\mathbf s$ its polarization and $\theta$ the spin Hall angle. Null spaces of the symmetry constraints show one constant for rotations, with or without parity, and none if parity held and spin were a polar vector. They also give one constant for full cubic symmetry, two for cubic symmetry with inversion but no quarter-turns, and three for a film with an axis and mirrors. The program asserts that a spin-orbit scattering model, averaged numerically over directions, reproduces the antisymmetric tensor and its derived constant, 0.17695. A parity-breaking term leaves that tensor unchanged in the output but switches on a response to spin density, while an anisotropic factor splits the constant. A finite-volume diffusion solver is asserted to agree with the analytic spin profile and its mean. For the platinum example the output gives open-circuit voltages of about 39 and 22 µV, together with the sizes of several neglected effects.

## Check in Python

```python
"""
Result under test: in a rotation-invariant medium the linear law
    J_i = T_ijk S_jk
has T_ijk = theta * epsilon_ijk, so J = theta * S * (n x s).
J    : charge current density
S_jk : spin current (charge units, 2e/hbar times angular momentum flux),
       flowing along j (polar index), polarized along k (axial index)
n, s : unit vectors of spin flow and spin polarization
Tests: null spaces of symmetry constraints, a spin-orbit scattering model
integrated over all directions, and a finite-volume spin diffusion solver.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.spatial.transform import Rotation

epsilon = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    epsilon[i, j, k] = 1.0
    epsilon[i, k, j] = -1.0


# ---------- symmetry: count and find the invariant tensors ----------
def invariant_tensors(operations, kinds):
    """Basis of tensors unchanged by all operations; kinds: 'p' polar, 'a' axial."""
    rows = []
    for op in operations:
        rep = np.eye(1)
        for kind in kinds:
            factor = np.linalg.det(op) if kind == "a" else 1.0
            rep = np.kron(rep, factor * op)
        rows.append(rep - np.eye(len(rep)))
    _, singular, vt = np.linalg.svd(np.vstack(rows))
    return vt[singular < 1e-10].reshape((-1,) + (3,) * len(kinds))


def turn(axis, degrees):
    axis = np.array(axis, float) / np.linalg.norm(axis)
    return Rotation.from_rotvec(np.radians(degrees) * axis).as_matrix()


rotations = list(Rotation.random(4, random_state=1).as_matrix())
inversion = -np.eye(3)
third_turn = turn([1, 1, 1], 120)
iso = invariant_tensors(rotations, "ppa")
iso_parity = invariant_tensors(rotations + [inversion], "ppa")
polar_spin = invariant_tensors(rotations + [inversion], "ppp")
density_rot = invariant_tensors(rotations, "pa")
density_parity = invariant_tensors(rotations + [inversion], "pa")
cubic_full = invariant_tensors([turn([0, 0, 1], 90), third_turn, inversion], "ppa")
cubic_low = invariant_tensors([turn([0, 0, 1], 180), third_turn, inversion], "ppa")
film = invariant_tensors([turn([0, 0, 1], 77.0), np.diag([-1.0, 1.0, 1.0])], "ppa")

assert len(iso) == 1 and len(iso_parity) == 1
assert np.allclose(iso[0], iso[0][0, 1, 2] * epsilon, atol=1e-10)
assert len(polar_spin) == 0
assert len(density_rot) == 1 and len(density_parity) == 0
assert len(cubic_full) == 1 and len(cubic_low) == 2 and len(film) == 3
assert np.allclose(cubic_full[0], cubic_full[0][0, 1, 2] * epsilon, atol=1e-10)
for tensor in film:   # flow along the film normal keeps the direction n x s
    normal_flow = tensor[:, 2, :]
    assert np.allclose(normal_flow, tensor[1, 2, 0] * epsilon[:, 2, :], atol=1e-10)

# ---------- microscopic scattering model, integrated over directions ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
nodes, node_weights = np.polynomial.legendre.leggauss(8)
phis = 2 * np.pi * np.arange(16) / 16
cos_t, phi = [a.ravel() for a in np.meshgrid(nodes, phis, indexing="ij")]
sin_t = np.sqrt(1 - cos_t**2)
dirs = np.stack([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t], axis=1)
weights = np.repeat(node_weights / 2, 16) / 16


def amp_f(c):
    return 1.0 + 0.3 * c


def amp_g(c):
    return 0.4 * np.exp(-0.7j) * (1 + 0.5 * c)


def scattered_response(parity_breaking=0.0, anisotropy=0.0):
    """Outgoing current per incoming spin current, and per spin density."""
    k_out, k_in = dirs[:, None, :], dirs[None, :, :]
    c = np.sum(k_out * k_in, axis=2)
    vector = 1j * amp_g(c)[..., None] * np.cross(k_out, k_in)
    vector = vector + parity_breaking * (k_out + k_in)
    amplitude = amp_f(c)[..., None, None] * np.eye(2)
    amplitude = amplitude + np.einsum("oik,kab->oiab", vector, pauli)
    amplitude = amplitude * (1 + anisotropy * k_out[..., 2]**2)[..., None, None]
    half = np.einsum("oiab,kbc->koiac", amplitude, pauli)
    rate = 0.5 * np.einsum("koiac,oiac->koi", half, amplitude.conj()).real
    wd = weights[:, None] * dirs
    flow = 3 * np.einsum("oa,ib,koi->abk", wd, wd, rate)
    density = np.einsum("oa,i,koi->ak", wd, weights, rate)
    return flow, density


flow_iso, density_iso = scattered_response()
flow_chiral, density_chiral = scattered_response(parity_breaking=0.2)
flow_aniso, _ = scattered_response(anisotropy=0.5)
c_formula = -0.5 * quad(
    lambda c: (np.conj(amp_f(c)) * amp_g(c)).imag * (1 - c * c), -1, 1)[0]
assert np.allclose(flow_iso, c_formula * epsilon, atol=1e-11)
assert np.allclose(density_iso, 0, atol=1e-11)
assert np.allclose(flow_chiral, flow_chiral[0, 1, 2] * epsilon, atol=1e-11)
kappa = density_chiral[0, 0]
assert np.allclose(density_chiral, kappa * np.eye(3), atol=1e-11)
assert abs(kappa) > 0.01
split = [flow_aniso[0, 1, 2], flow_aniso[1, 2, 0], flow_aniso[2, 0, 1]]
assert max(split) - min(split) > 0.01
overlaps = np.einsum("nijk,ijk->n", film, flow_aniso)
assert np.allclose(np.einsum("n,nijk->ijk", overlaps, film), flow_aniso, atol=1e-10)


# ---------- worked example: spin flow entering a platinum film ----------
def diffusion_flow(thickness_ratio, loss=1.0, cells=2000):
    """Spin flow at cell faces for unit injected flow; lengths in units of lambda."""
    h = thickness_ratio / cells
    band = np.zeros((3, cells), complex)
    band[0, 1:] = band[2, :-1] = -1 / h
    band[1] = 2 / h + h * loss
    band[1, 0] = band[1, -1] = 1 / h + h * loss
    source = np.zeros(cells, complex)
    source[0] = 1
    density = solve_banded((1, 1), band, source)
    return np.concatenate([[1], -np.diff(density) / h, [0]])


def face_mean(values):
    return (values.sum() - 0.5 * (values[0] + values[-1])) / (len(values) - 1)


theta = 0.1              # spin Hall angle, rough
thickness = 10.0         # nm
spin_length = 1.5        # nm, rough
resistivity = 30.0       # microohm cm, rough
injected = 200.0         # A/cm2, rough
contact_distance = 0.5   # cm, along x and along y
angle = 30.0             # degrees from y towards x
free_path = 1.0          # nm, rough
fermi_speed = 3e7        # cm/s, rough
static_field = 0.3       # T, rough
seebeck = 5.0            # microvolt/K, rough magnitude

ratio = thickness / spin_length
profile = diffusion_flow(ratio)
positions = np.linspace(0, ratio, len(profile))
assert np.allclose(profile, np.sinh(ratio - positions) / np.sinh(ratio), atol=1e-5)
mean_fraction = np.tanh(ratio / 2) / ratio
assert abs(face_mean(profile).real - mean_fraction) < 1e-5

flow_dir = np.array([0.0, 0.0, 1.0])
spin_dir = np.array([np.sin(np.radians(angle)), np.cos(np.radians(angle)), 0.0])
current_dir = np.cross(flow_dir, spin_dir)
model_current = np.einsum("ijk,j,k->i", flow_iso, flow_dir, spin_dir)
assert np.allclose(model_current / np.linalg.norm(model_current), current_dir)

mean_spin = injected * mean_fraction
mean_charge = theta * mean_spin
field = -resistivity * mean_charge * current_dir          # microvolt/cm
voltage = np.abs(field) * contact_distance                # microvolt
local = theta * injected * profile.real - mean_charge     # along n x s
assert abs(face_mean(local)) < 1e-3 * mean_charge
momentum_flux = injected * 1e4 * const.hbar / (2 * const.e)

# ---------- neglected effects for the same film ----------
diffusivity = fermi_speed * free_path * 1e-7 / 3          # cm2/s
spin_time = (spin_length * 1e-7)**2 / diffusivity         # s
precession = 2 * const.physical_constants["Bohr magneton"][0]
precession *= static_field / const.hbar * spin_time       # radians per spin_time
turned = face_mean(diffusion_flow(ratio, 1 + 1j * precession))
spin_rotation = abs(np.angle(turned))
assert abs(spin_rotation / (precession / 2) - 1) < 0.05   # thick-film limit
back_flow = theta * mean_charge / injected

print("Constants, rotations only:", len(iso))
print("Constants, rotations and parity:", len(iso_parity))
print("Constants if spin were polar, with parity:", len(polar_spin))
print("Spin-density constants, rotations only:", len(density_rot))
print("Spin-density constants, with parity:", len(density_parity))
print("Constants, full cubic symmetry:", len(cubic_full))
print("Constants, cubic with inversion but no quarter-turns:", len(cubic_low))
print("Constants, film with axis and mirrors:", len(film))
print(f"Scattering constant C, from directions: {flow_iso[0, 1, 2]:.5f}")
print(f"Scattering constant C, from formula: {c_formula:.5f}")
print(f"C with parity-breaking term: {flow_chiral[0, 1, 2]:.5f}")
print(f"Spin-density constant kappa, parity broken: {kappa:.5f}")
print("Anisotropic T_xyz, T_yzx, T_zxy:", " ".join(f"{v:.4f}" for v in split))
print(f"Spin Hall angle theta: {theta:.2f}")
print(f"Film thickness: {thickness:.1f} nm")
print(f"Spin diffusion length: {spin_length:.1f} nm")
print(f"Resistivity: {resistivity:.1f} microohm cm")
print(f"Injected spin current: {injected:.1f} A/cm2")
print(f"Injected angular momentum flux: {momentum_flux:.3e} J/m2")
print(f"Contact distance: {contact_distance:.2f} cm")
print(f"Polarization angle from y towards x: {angle:.1f} degrees")
print("Direction n x s:", " ".join(f"{v:.4f}" for v in current_dir))
print(f"Mean over injected spin current: {mean_fraction:.4f}")
print(f"Mean spin current: {mean_spin:.2f} A/cm2")
print(f"Mean driven charge current: {mean_charge:.3f} A/cm2")
print(f"Open-circuit field, x: {field[0]:.2f} microvolt/cm")
print(f"Open-circuit field, y: {field[1]:.2f} microvolt/cm")
print(f"Voltage magnitude along x: {voltage[0]:.2f} microvolt")
print(f"Voltage magnitude along y: {voltage[1]:.2f} microvolt")
print(f"Local current along n x s, lower face: {local[0]:.2f} A/cm2")
print(f"Local current along n x s, upper face: {local[-1]:.2f} A/cm2")
print(f"Mean free path: {free_path:.1f} nm")
print(f"Mean free path / spin length: {free_path / spin_length:.2f}")
print(f"Back-converted / injected spin flow: {back_flow:.2e}")
print(f"Fermi speed: {fermi_speed:.1e} cm/s")
print(f"Diffusion constant: {diffusivity:.2f} cm2/s")
print(f"Spin relaxation time: {spin_time * 1e15:.1f} fs")
print(f"Static field: {static_field:.2f} T")
print(f"Largest rotation of mean spin current by field: {spin_rotation:.2e} rad")
print(f"Seebeck coefficient magnitude: {seebeck:.1f} microvolt/K")
print(f"Temperature difference matching x voltage: {voltage[0] / seebeck:.2f} K")
print("verified")
```

Running it gives:

```
Constants, rotations only: 1
Constants, rotations and parity: 1
Constants if spin were polar, with parity: 0
Spin-density constants, rotations only: 1
Spin-density constants, with parity: 0
Constants, full cubic symmetry: 1
Constants, cubic with inversion but no quarter-turns: 2
Constants, film with axis and mirrors: 3
Scattering constant C, from directions: 0.17695
Scattering constant C, from formula: 0.17695
C with parity-breaking term: 0.17695
Spin-density constant kappa, parity broken: 0.11947
Anisotropic T_xyz, T_yzx, T_zxy: 0.2161 0.2161 0.3021
Spin Hall angle theta: 0.10
Film thickness: 10.0 nm
Spin diffusion length: 1.5 nm
Resistivity: 30.0 microohm cm
Injected spin current: 200.0 A/cm2
Injected angular momentum flux: 6.582e-10 J/m2
Contact distance: 0.50 cm
Polarization angle from y towards x: 30.0 degrees
Direction n x s: -0.8660 0.5000 0.0000
Mean over injected spin current: 0.1496
Mean spin current: 29.92 A/cm2
Mean driven charge current: 2.992 A/cm2
Open-circuit field, x: 77.74 microvolt/cm
Open-circuit field, y: -44.89 microvolt/cm
Voltage magnitude along x: 38.87 microvolt
Voltage magnitude along y: 22.44 microvolt
Local current along n x s, lower face: 17.01 A/cm2
Local current along n x s, upper face: -2.99 A/cm2
Mean free path: 1.0 nm
Mean free path / spin length: 0.67
Back-converted / injected spin flow: 1.50e-03
Fermi speed: 3.0e+07 cm/s
Diffusion constant: 1.00 cm2/s
Spin relaxation time: 22.5 fs
Static field: 0.30 T
Largest rotation of mean spin current by field: 5.84e-04 rad
Seebeck coefficient magnitude: 5.0 microvolt/K
Temperature difference matching x voltage: 7.77 K
verified
```
